# Reduced-Mass Law for the Translational Factor in Gas-Phase Adduct Formation, part 1

(Sections cited here and not found follow in the second part.)

## 1. From one pair in a box to the reduced-mass law

A gas-flow model of TiN growth from TiCl$_4$ and NH$_3$ has to decide whether the two precursors travel as separate molecules or partly as the donor-acceptor adduct TiCl$_4\cdot$NH$_3$. The decision rests on an equilibrium constant, and its translational factor requires a mass. Three candidates suggest themselves: the mass of the light donor, that of the adduct, and the reduced mass of the pair. The choice matters. The factor varies as mass to the power $-3/2$, so the adduct mass of 206.698 u in place of the reduced mass of 15.628 u changes it by

$$\left(\frac{206.698}{15.628}\right)^{-3/2}\approx 0.021 ,$$

which makes it too small by a factor of about 48. At 600 K, where $kT=0.0517$ eV, this is equivalent to an error of $0.0517\ln 48\approx0.20$ eV in the binding energy. The derivation below shows that the reduced mass is the right choice, and also what the translational factor leaves out.

### Conventions

The donor is D, the acceptor A and the adduct DA. Their masses are $m_D$, $m_A$ and $M=m_D+m_A$; the tiny mass equivalent of the binding energy is neglected. The gas is at temperature $T$ in a cube of edge $L$ and volume $V=L^3$. It is dilute, so that interactions between separate molecules are neglected, apart from the binding that defines DA. It is also non-degenerate: far more one-molecule states are thermally accessible than there are molecules.

The partition function $q_i$ of one molecule of species $i$ is the sum of $e^{-E/kT}$ over its states. Energies of D and A are counted from their own ground levels. The ground level of DA lies lower than the two separate ground levels by the binding energy $D_0>0$.

### The simplest case: one pair on a line

Put one D and one A in a one-dimensional box of length $L$, and let translation be their only motion. The pair is either separate or bound. The separate pair has total weight $q_Dq_A$, because each state of D can be combined with each state of A. The bound pair has weight $q_{DA}e^{D_0/kT}$, where $q_{DA}$ here is the translational sum of a particle of mass $M$. The ratio of the probabilities is

$$\frac{P_{\rm bound}}{P_{\rm separate}}=\frac{q_{DA}}{q_Dq_A}\,e^{D_0/kT}.$$

Mass enters through the three translational sums. To evaluate one of them, first take periodic boundaries. The wavefunctions $e^{2\pi i n x/L}$ have momentum $hn/L$ and energy $h^2n^2/(2mL^2)$, with $n$ any integer. Hence

$$q=\sum_{n=-\infty}^{\infty}e^{-an^2},\qquad a=\frac{h^2}{2mL^2kT}.$$

It is convenient to define the thermal wavelength

$$\Lambda=\frac{h}{\sqrt{2\pi mkT}},\qquad\text{so that}\qquad a=\frac{\pi\Lambda^2}{L^2}.$$

For closely spaced levels the sum is nearly an integral. The size of the error follows from a Fourier series. The function $f(x)=\sum_n e^{-a(n+x)^2}$ has period one. Its Fourier coefficient of order $s$ is an integral over one period of a sum of shifted Gaussians, and the shifted pieces join into one integral over the whole line:

$$G(s)=\int_{-\infty}^{\infty}e^{-ay^2}\cos(2\pi sy)\,dy .$$

The sine part vanishes because the Gaussian is even. Differentiate with respect to $s$ and use $ye^{-ay^2}=-\frac{1}{2a}\frac{d}{dy}e^{-ay^2}$:

$$G'(s)=-2\pi\int ye^{-ay^2}\sin(2\pi sy)\,dy
=\frac{\pi}{a}\int\left(\frac{d}{dy}e^{-ay^2}\right)\sin(2\pi sy)\,dy .$$

Integration by parts moves the derivative to the sine and brings a minus sign, so

$$G'(s)=-\frac{2\pi^2s}{a}\,G(s),\qquad G(s)=\sqrt{\frac{\pi}{a}}\,e^{-\pi^2s^2/a},$$

where $G(0)=\sqrt{\pi/a}$ is the Gaussian integral. The value of the Fourier series at $x=0$ is the required sum. Since $\sqrt{\pi/a}=L/\Lambda$ and $\pi^2/a=\pi L^2/\Lambda^2$,

$$q=\frac{L}{\Lambda}\left[1+2e^{-\pi L^2/\Lambda^2}+\cdots\right].$$

The correction is exponentially small once $L$ exceeds a few thermal wavelengths. At 600 K ammonia has $\Lambda_D=0.01727$ nm, so even a box of 20 nm holds more than a thousand wavelengths.

In the opposite limit, $L\ll\Lambda$, the state $n=0$ dominates and $q\to1$, with no dependence on mass. This holds for periodic boundaries; between hard walls the lowest level lies above zero kinetic energy, so $q$ tends to zero if translational energies are counted from zero, as in the wall sums below, and to one if they are counted from that lowest level. In neither case is $q$ equal to $L/\Lambda$. The law derived below therefore needs boxes that are wide compared with all three thermal wavelengths.

### The reduced mass appears

Insert $q=L/\Lambda$ for the three particles on the line:

$$\frac{q_{DA}}{q_Dq_A}=\frac{L/\Lambda_{DA}}{(L/\Lambda_D)(L/\Lambda_A)}
=\frac1L\,\frac{\Lambda_D\Lambda_A}{\Lambda_{DA}} .$$

Two wavelengths stand in the numerator and one in the denominator, so one factor $h/\sqrt{2\pi kT}$ survives. The masses combine as

$$\frac{\Lambda_D\Lambda_A}{\Lambda_{DA}}
=\frac{h}{\sqrt{2\pi kT}}\sqrt{\frac{m_D+m_A}{m_Dm_A}}
=\frac{h}{\sqrt{2\pi\mu kT}}\equiv\Lambda_\mu,
\qquad \mu=\frac{m_Dm_A}{m_D+m_A}.$$

On a line the factor is proportional to $\mu^{-1/2}$. The total mass has been absorbed entirely into $\mu$.

Two limits show what this means. Let $m_l$ be the lighter mass and $m_h$ the heavier one. Then

$$\mu=\frac{m_l}{1+m_l/m_h}.$$

If $m_h\to\infty$, then $\mu\to m_l$: a light molecule is captured by a partner that does not move, and the thermal wavelength of the light molecule sets the scale. If the masses are equal, $\mu=m_l/2$. All other cases lie between these two, so the lighter molecule largely determines the factor.

### Three dimensions

In a cube the translational energy is a sum of three independent terms, and the partition function is a product of three equal sums:

$$q_{{\rm tr},i}=\left(\frac{L}{\Lambda_i}\right)^3=\frac{V}{\Lambda_i^3}.$$

The combination that will enter the equilibrium constant is

$$F\equiv V\frac{q_{{\rm tr},DA}}{q_{{\rm tr},D}\,q_{{\rm tr},A}}
=V\,\frac{V/\Lambda_{DA}^3}{(V/\Lambda_D^3)(V/\Lambda_A^3)}
=\left(\frac{\Lambda_D\Lambda_A}{\Lambda_{DA}}\right)^3 .$$

The volume cancels: $V^2$ in the numerator meets $V^2$ in the denominator. With the one-dimensional result,

$$\boxed{F=\Lambda_\mu^3=\left(\frac{h^2}{2\pi\mu kT}\right)^{3/2}\propto\mu^{-3/2}\quad\text{at fixed }T.}$$

$F$ has the dimension of a volume, as it must if it is to multiply a number density and give a pure number. The bounds on $\mu$ give $\Lambda_l^3<F\le2^{3/2}\Lambda_l^3$ for finite masses, where $\Lambda_l$ is the thermal wavelength of the lighter molecule.

For TiCl$_4$ and NH$_3$ the numbers are

$$\mu=\frac{17.031\times189.667}{206.698}\ {\rm u}=15.628\ {\rm u},$$

and at 600 K $\Lambda_\mu=0.018029$ nm, so

$$F=(0.018029\ {\rm nm})^3=5.860\times10^{-6}\ {\rm nm}^3 .$$

Direct summation over the levels of a periodic cube of edge 20 nm gives the same value to all six printed digits.

The law makes a sharper prediction: two pairs with different total masses but equal $\mu$ must have equal factors. Masses of 20 u and 20 u give $\mu=10$ u, and so do 12 u and 60 u, since $12\times60/72=10$. The level sums at 600 K give $1.14491\times10^{-5}$ nm$^3$ for both pairs, although the total masses are 40 u and 72 u.

The powers can also be extracted without assuming them. Level sums were made for eight pairs, with masses from 5 to 190 u and temperatures from 300 to 900 K. A fit of $\ln F$ with separate powers of $\mu$, $M$ and $T$ gives $-1.500000$, zero to six decimals, and $-1.500000$.

### Walls

A real vessel has walls. For hard walls the wavefunctions are $\sin(n\pi x/L)$ with $n=1,2,\dots$, and the energies are $h^2n^2/(8mL^2)$. The exponent is now $a_w=a/4$. The sum over positive $n$ is half of the sum over all integers after the term $n=0$ has been removed:

$$q_w=\frac12\left(\sqrt{\frac{\pi}{a_w}}-1\right)=\frac{L}{\Lambda}-\frac12 ,$$

again up to exponentially small terms. The leading term is unchanged, and the wall correction is $-\Lambda/(2L)$ relative to it. In the ratio for three dimensions this gives

$$\frac{F_w}{F}=\left[\frac{1-\Lambda_{DA}/2L}{(1-\Lambda_D/2L)(1-\Lambda_A/2L)}\right]^3
\approx1+\frac{3}{2L}\left(\Lambda_D+\Lambda_A-\Lambda_{DA}\right).$$

The shift is positive because the adduct, as the heaviest particle, has the shortest wavelength. For the 20 nm box the first-order formula gives

$$\frac{3(0.017270+0.005175-0.004957)}{2\times20}=1.312\times10^{-3},$$

and the hard-wall level sums give $1.313\times10^{-3}$. For a width of 1 cm in all three directions the same formula gives $2.6\times10^{-9}$; a gap that is narrow in only one direction has a third of this. The boundary condition has no practical influence on $F$ in a reactor.

### From one pair to a gas

The single pair gave a ratio of probabilities. A gas needs a relation between concentrations. Let the vessel contain $N_D$ donors and $N_A$ acceptors in total, free or bound, and let $x$ be the number of adducts. From here on $q_{DA}$ denotes the full partition function of the adduct, with the factor $e^{D_0/kT}$ included.

For a non-degenerate ideal gas the partition function of $N$ identical molecules is $q^N/N!$. The weight of $x$ adducts is therefore

$$W(x)=\frac{q_D^{N_D-x}}{(N_D-x)!}\,\frac{q_A^{N_A-x}}{(N_A-x)!}\,\frac{q_{DA}^{x}}{x!}.$$

One more adduct removes one factor $q_D$ and one factor $q_A$, and adds one factor $q_{DA}$. The factorials change accordingly, so

$$\frac{W(x+1)}{W(x)}=z\,\frac{(N_D-x)(N_A-x)}{x+1},\qquad z=\frac{q_{DA}}{q_Dq_A}.$$

Multiply by $(x+1)W(x)$ and sum over $x$. The left side becomes the sum of $xW(x)$, and after division by the total weight

$$\langle x\rangle=z\,\langle(N_D-x)(N_A-x)\rangle .$$

For $N_D=N_A=1$ this says that $P_{\rm bound}=zP_{\rm separate}$, the result for the single pair.

For a large gas the average of the product is close to the product of the averages. The difference is the variance $\sigma^2$ of $x$:

$$\langle(N_D-x)(N_A-x)\rangle=(N_D-\langle x\rangle)(N_A-\langle x\rangle)+\sigma^2 .$$

Near its maximum $\ln W$ has the curvature $-[1/x+1/(N_D-x)+1/(N_A-x)]$, and $\sigma^2$ is close to the inverse of the bracket. It grows in proportion to the size of the gas, while the product grows as its square. Since $\sigma^2$ is smaller than both $N_D-x$ and $N_A-x$, the relative correction to the product is smaller than one over the larger of these two numbers of free molecules. It is negligible unless both partners are almost completely bound. Without them,

$$\frac{x}{(N_D-x)(N_A-x)}=z .$$

A gas of modest size shows the correction. Take $N_D=6000$, $N_A=4000$ and $z=1/3000$. The law gives $x=2227.998$, and the full sum over all $x$ gives a mean of $2228.090$. The variance accounts for the difference. It is about

$$\sigma^2\approx\left(\frac1{2228}+\frac1{3772}+\frac1{1772}\right)^{-1}\approx782 .$$

If $\delta$ is the shift of the mean, linearization gives $\delta\,[1+z(N_D+N_A-2x)]=z\sigma^2$, so $\delta\approx0.261/2.85\approx0.092$, as found.

Now divide by volumes. With $n_{DA}=x/V$, $n_D=(N_D-x)/V$ and $n_A=(N_A-x)/V$,

$$K\equiv\frac{n_{DA}}{n_Dn_A}=Vz=V\frac{q_{DA}}{q_Dq_A}.$$

This is the origin of the factor $V$ in the definition of $F$.

### Separating the internal motion

The centre of mass of a free molecule moves independently of its rotation, vibration and electronic state, so the energies add and the partition functions multiply: $q_i=(V/\Lambda_i^3)\,q_{{\rm int},i}$. For the adduct there is the further factor $e^{D_0/kT}$. Therefore

$$K=F\;\frac{q_{{\rm int},DA}}{q_{{\rm int},D}\,q_{{\rm int},A}}\;e^{D_0/kT}.$$

The power $-3/2$ has been proved for $F$. It has not been proved for $K$, because the internal factors also depend on the masses.

## 2. What the factor means, and what the rest of $K$ does

The second half uses the following symbols and results. D and A have masses $m_D$ and $m_A$, total mass $M$ and reduced mass $\mu=m_Dm_A/M$. A particle of mass $m$ has the thermal wavelength $\Lambda=h/\sqrt{2\pi mkT}$. The concentration equilibrium constant is $K=n_{DA}/(n_Dn_A)=F\times(\text{internal ratio})\times e^{D_0/kT}$, with $F=\Lambda_\mu^3$ and with $D_0$ counted between ground levels. For NH$_3$ and TiCl$_4$ at 600 K, $\mu=15.628$ u and $F=5.860\times10^{-6}$ nm$^3$.

### The motion that is lost

The reduced mass came out of an algebraic combination of three wavelengths. Its physical origin is seen by describing the separate pair through its centre of mass and its relative motion. Define the momenta

$$\mathbf P=\mathbf p_D+\mathbf p_A,\qquad \mathbf p=\frac{m_A\mathbf p_D-m_D\mathbf p_A}{M}.$$

Solving for the original momenta gives

$$\mathbf p_D=\frac{m_D}{M}\mathbf P+\mathbf p,\qquad \mathbf p_A=\frac{m_A}{M}\mathbf P-\mathbf p .$$

The two kinetic energies are

$$\frac{p_D^2}{2m_D}=\frac{m_DP^2}{2M^2}+\frac{\mathbf P\cdot\mathbf p}{M}+\frac{p^2}{2m_D},\qquad
\frac{p_A^2}{2m_A}=\frac{m_AP^2}{2M^2}-\frac{\mathbf P\cdot\mathbf p}{M}+\frac{p^2}{2m_A}.$$

In the sum the cross terms cancel. The coefficients of $P^2$ add to $1/2M$, and $1/m_D+1/m_A=1/\mu$, so

$$\frac{p_D^2}{2m_D}+\frac{p_A^2}{2m_A}=\frac{P^2}{2M}+\frac{p^2}{2\mu}.$$

For each Cartesian component the determinant of the transformation is

$$\begin{vmatrix}1&1\\ m_A/M&-m_D/M\end{vmatrix}=-\frac{m_D+m_A}{M}=-1 ,$$

with magnitude one, so momentum-space volumes are unchanged. Each momentum integral gives $\int e^{-p^2/2mkT}d^3p/h^3=1/\Lambda^3$ for its own mass. The separate pair thus has

$$q_{{\rm tr},D}\,q_{{\rm tr},A}=\frac{V}{\Lambda_M^3}\,\frac{V}{\Lambda_\mu^3}.$$

The adduct has the same centre-of-mass factor $V/\Lambda_M^3$, and it cancels. What adduct formation removes is the free relative motion, with $1/\Lambda_\mu^3$ thermally accessible states per unit volume. $F$ is the inverse of that density of states. A pair with a larger reduced mass has more relative states to give up, which makes $F$ smaller.

The translational factor of the equilibrium constant is $F=\Lambda_\mu^3$, set by the reduced mass because adduct formation removes the free relative motion of the pair. What remains is to find how the internal motion that replaces it affects $K$, and to estimate the adduct fraction for NH$_3$ and TiCl$_4$.

Numerical values quoted here were computed with a short program.
